**Three-cell alignment of band edges to the hydrogen electrode**

The program evaluates $E-\varepsilon_H=(\varepsilon^S-\bar v^S)+(\bar v_S^I-\bar v_W^I)-(\varepsilon_H^W-\bar v^W)$. Here $\varepsilon^S$ is a bulk band edge, $\varepsilon_H^W$ is the hydrogen level in the water cell, and barred quantities are mean electron electrostatic energies in the solid (S), water (W) and interface (I) cells. In a frozen-charge planar model it asserts agreement within 1 meV with a calculation using the interface cell alone; the printed difference is 0.004 meV. It also asserts that shifting all three potential zeros leaves the result unchanged, and that interface weights of 0 and −1 pass this shift test but give wrong levels. Further assertions cover the potential step from charge moments, the translational free energy, the Nernst limit of the surface model and the electron-phonon integral. For the supplied round data the valence and conduction edges lie at 2.70 and −0.40 V versus SHE at the point of zero charge. The conduction edge's 0.07 eV margin above the hydrogen level at that pH is no larger than the assumed sampling error.

## Check in Python

```python
"""Band edges on the hydrogen-electrode scale from three periodic cells.

Result under test:
  E - eH = (edge - mean_S) + (mean_S_int - mean_W_int) - (eH_W - mean_W)
edge: band edge in the bulk-solid cell; eH_W: hydrogen level in the water cell;
mean_*: average electron electrostatic energy in a bulk cell or in a bulk-like
part of the interface cell (int). Energies in eV, lengths in nm.
Electrode potential U = -(E - eH)/e.
A frozen-charge planar model tests the relation against a single-cell result.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import circulant, eigh
from scipy.optimize import brentq
from pyscf import gto, scf, cc, fci

TEMP = 298.15
KT = sc.k * TEMP / sc.e
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2
SHEET = sc.e / sc.epsilon_0 * 1e9                  # V nm
COUL = SHEET / (4 * np.pi)                         # eV nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_A = sc.physical_constants["Bohr radius"][0] * 1e10


def align(edge, mean_s, mean_s_int, mean_w_int, mean_w, hydrogen, weight=1.0):
    return (edge - mean_s + weight * (mean_s_int - mean_w_int)
            - (hydrogen - mean_w))


# ---------- Planar model: each plane has a narrow core and a wide cloud ----------
STEP, FINE = 0.02, 0.001
A, B = 0.40, 0.30                 # solid and water periods
NS, NW = 40, 12                   # periods in the interface cell
QS, QW = 40.0, 15.0               # core charge per area, e/nm^2
CORE, CLOUD = 0.05, 0.09          # Gaussian widths
DIP_Q, DIP_D = 0.5, 0.10          # interface double layer


def neutral_planes(charge, period, count, start=0.0):
    sheets = []
    for i in range(count):
        x = start + (i + 0.5) * period
        sheets += [(charge, x, CORE), (-charge, x, CLOUD)]
    return sheets


def potential(length, sheets, spacing):
    """Periodic Poisson solution in volts with zero mean."""
    n = round(length / spacing)
    k = 2 * np.pi * np.fft.fftfreq(n, length / n)
    rho = np.zeros(n, complex)
    for charge, x, width in sheets:
        rho += charge * np.exp(-0.5 * (k * width)**2 - 1j * k * x) / length
    rho[0], k[0] = 0.0, 1.0
    return n * np.fft.ifft(SHEET * rho / k**2).real


def electron_states(phi, count):
    k = 2 * np.pi * np.fft.fftfreq(len(phi), STEP)
    kinetic = circulant(np.fft.ifft(KIN * k**2).real)
    return eigh(kinetic - np.diag(phi), subset_by_index=[0, count - 1])


def proton_free_energy(phi_cell):
    """Insertion free energy of a classical proton with a periodic bond term."""
    x = np.arange(len(phi_cell)) / len(phi_cell)
    energy = phi_cell - 2.0 * (1 + np.cos(2 * np.pi * x))
    low = energy.min()
    return low - KT * np.log(np.mean(np.exp(-(energy - low) / KT)))


def attached_term(length, count, height):
    """Short-range function fixed to each solid plane."""
    x = np.arange(round(length / STEP)) * STEP
    total = np.zeros_like(x)
    for i in range(count):
        dx = (x - (i + 0.5) * A + length / 2) % length - length / 2
        total += height * np.exp(-dx**2 / (2 * 0.03**2))
    return total


LENGTH = NS * A + NW * B
double_layer = [(DIP_Q, DIP_D / 2, CORE), (-DIP_Q, -DIP_D / 2, CORE),
                (DIP_Q, NS * A - DIP_D / 2, CORE),
                (-DIP_Q, NS * A + DIP_D / 2, CORE)]
interface_sheets = (neutral_planes(QS, A, NS)
                    + neutral_planes(QW, B, NW, NS * A) + double_layer)
phi_solid = potential(2 * A, neutral_planes(QS, A, 2), STEP)
phi_water = potential(B, neutral_planes(QW, B, 1), FINE)
phi_int = potential(LENGTH, interface_sheets, STEP)
phi_int_fine = potential(LENGTH, interface_sheets, FINE)
pa, pb = round(A / STEP), round(B / STEP)
mid_s = slice(NS // 2 * pa, (NS // 2 + 1) * pa)
mid_w = slice(NS * pa + NW // 2 * pb, NS * pa + (NW // 2 + 1) * pb)


def three_cells(zeros=(0.0, 0.0, 0.0), weight=1.0, height=0.0):
    """Recompute levels after adding zeros (V) to solid, interface, water."""
    ps, pi, pw = phi_solid + zeros[0], phi_int + zeros[1], phi_water + zeros[2]
    # Two cells at zero wavevector contain the zone-boundary valence edge.
    edge = electron_states(ps, 2)[0][1]
    averaged_s = -ps + attached_term(2 * A, 2, height)
    averaged_i = -pi + attached_term(LENGTH, NS, height)
    return align(edge, averaged_s.mean(), averaged_i[mid_s].mean(),
                 averaged_i[mid_w].mean(), -pw.mean(),
                 -proton_free_energy(pw), weight)


levels, waves = electron_states(phi_int, NS + 1)
assert levels[NS] - levels[NS - 1] > 0.5   # solid valence band is separate
inside = np.sum(waves[NS * pa // 4:3 * NS * pa // 4, :NS]**2, axis=0)
interior = levels[:NS][inside > 0.3]
slab_edge = (4 * interior[-1] - interior[-2]) / 3
fa, fb = round(A / FINE), round(B / FINE)
start = NS * fa + NW // 2 * fb
direct = slab_edge + proton_free_energy(phi_int_fine[start:start + fb])

ZEROS = (3.0, -7.0, 11.0)
model = three_cells()
model_shifted = three_cells(ZEROS)
model_none = three_cells(weight=0.0)
model_wrong = three_cells(weight=-1.0)
assert abs(model - direct) < 1e-3          # finite-slab extrapolation
assert abs(model - model_shifted) < 1e-8
for bad_weight, bad_value in ((0.0, model_none), (-1.0, model_wrong)):
    assert abs(three_cells(ZEROS, bad_weight) - bad_value) < 1e-8
    assert abs(bad_value - direct) > 0.5
HEIGHT = 5.0
model_attached = three_cells(height=HEIGHT)
wrong_attached = three_cells(weight=-1.0, height=HEIGHT)
assert abs(model_attached - model) < 1e-6
attached_mean = HEIGHT * 0.03 * np.sqrt(2 * np.pi) / A
assert abs(wrong_attached - model_wrong + 2 * attached_mean) < 1e-6
step_model = -phi_int[mid_s].mean() + phi_int[mid_w].mean()
moment = CLOUD**2 - CORE**2
step_formula = -SHEET * (QS * moment / (2 * A) - QW * moment / (2 * B)
                         + DIP_Q * DIP_D)
assert abs(step_model - step_formula) < 1e-6


# ---------- Gas-phase hydrogen reference ----------
def h2_mean_field(distance, basis):
    mol = gto.M(atom=f"H 0 0 0; H 0 0 {distance}", basis=basis, verbose=0)
    return scf.RHF(mol).run(conv_tol=1e-11)


def h2_energy(mean_field):
    solver = cc.CCSD(mean_field)
    solver.conv_tol = 1e-10
    solver.kernel()
    assert solver.converged
    return solver.e_tot


def atom_energy(basis):
    mol = gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0)
    return scf.UHF(mol).run(conv_tol=1e-11).e_tot


offsets = 0.02 * np.arange(-2, 3)
energies = [h2_energy(h2_mean_field(0.74 + d, "cc-pvqz")) for d in offsets]
curve = np.poly1d(np.polyfit(offsets / BOHR_A, energies, 4))
x_min = brentq(curve.deriv(), offsets[0] / BOHR_A, offsets[-1] / BOHR_A)
bond = 0.74 / BOHR_A + x_min
reduced = (sc.m_p + sc.m_e) / (2 * sc.m_e)
zero_point = 0.5 * np.sqrt(curve.deriv(2)(x_min) / reduced) * HARTREE
rot_const = HARTREE / (2 * reduced * bond**2)
well = (2 * atom_energy("cc-pvqz") - curve(x_min)) * HARTREE
mf_small = h2_mean_field(bond * BOHR_A, "cc-pvtz")
small_energy = h2_energy(mf_small)
assert abs(small_energy - fci.FCI(mf_small).kernel()[0]) < 1e-6
well_small = (2 * atom_energy("cc-pvtz") - small_energy) * HARTREE
assert abs(well - well_small) < 0.05


def wavelength(mass):
    return sc.h / np.sqrt(2 * np.pi * mass * sc.k * TEMP)


def translation(mass, density):
    return KT * np.log(density * wavelength(mass)**3)


box = 2e-9
n = np.arange(-300, 301)
box_sum = np.exp(-(sc.h * n / box)**2 / (2 * sc.m_p * sc.k * TEMP)).sum()
assert abs(-3 * KT * np.log(box_sum) - translation(sc.m_p, box**-3)) < 1e-9
j = np.arange(30)
spin_weight = np.where(j % 2 == 0, 0.25, 0.75)
q_rot = np.sum(spin_weight * (2*j + 1) * np.exp(-rot_const*j*(j + 1)/KT))
ionization = sc.h * sc.c * sc.Rydberg / sc.e / (1 + sc.m_e / sc.m_p)
mu_proton = ionization + translation(sc.m_p, 1000 * sc.N_A)
mu_h2 = (-well + zero_point - KT * np.log(q_rot)
         + translation(2 * (sc.m_p + sc.m_e), 1e5 / (sc.k * TEMP)))
gas_reference = mu_proton - mu_h2 / 2

# ---------- Supplied round data, rough regime of rutile TiO2 in water ----------
vbm, cbm, mean_s = 5.30, 8.40, 1.20
mean_s_int, mean_w_int = -5.30, 2.10
removal, mean_w = 14.80, -0.40
ph_zero_charge = 5.5
hydrogen = removal - gas_reference
data = (mean_s, mean_s_int, mean_w_int, mean_w, hydrogen)
u_vbm, u_cbm = -align(vbm, *data), -align(cbm, *data)
nernst = KT * np.log(10)
ph_shift = nernst * ph_zero_charge
rhe_vbm, rhe_cbm = u_vbm + ph_shift, u_cbm + ph_shift

# ---------- Sizes of neglected effects, rough input values ----------
SITE_DENSITY, CAPACITANCE, DELTA_PK = 5.0, 1.0, 4.0


def surface_shift(capacitance):
    """Potential at pH 0 from a two-step proton-binding surface."""
    d = 10**(-DELTA_PK / 2)

    def imbalance(psi):
        y = (ph_shift - psi) / KT
        charge = (sc.e * SITE_DENSITY * 1e18 * 2*d*np.sinh(y)
                  / (1 + 2*d*np.cosh(y)))
        return capacitance * psi - charge
    return brentq(imbalance, 0.0, ph_shift)


assert abs(surface_shift(1e-6) - ph_shift) < 1e-4
site_shift = surface_shift(CAPACITANCE)

PHONON, EPS_FAST, EPS_STATIC = 0.10, 6.5, 100.0
screen = 1 / EPS_FAST - 1 / EPS_STATIC
polaron = COUL * screen / (2 * np.sqrt(KIN / PHONON))
integral = quad(lambda q: 1 / (PHONON + KIN * q*q), 0, np.inf)[0]
assert abs(COUL * PHONON * screen / np.pi * integral - polaron) < 1e-6


def madelung(eta):
    """Positive image constant of a unit cubic charge lattice."""
    from scipy.special import erfc
    r = np.arange(-6, 7)
    grid = np.array(np.meshgrid(r, r, r)).reshape(3, -1)
    n2 = np.sum(grid**2, axis=0)
    n2 = n2[n2 > 0]
    dist = np.sqrt(n2)
    g2 = 4 * np.pi**2 * n2
    return -(np.sum(erfc(eta * dist) / dist)
             + np.sum(4*np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
             - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


assert abs(madelung(1.8) - madelung(2.3)) < 1e-8
WATER_CELL, EPS_WATER = 1.25, 78.0
image_error = COUL * madelung(2.0) / (2 * EPS_WATER * WATER_CELL)
SAMPLING_INT, SAMPLING_H = 0.05, 0.05
sampling = np.hypot(SAMPLING_INT, SAMPLING_H)
STRAIN, DEFORMATION = 0.005, 10.0
strain_error = STRAIN * DEFORMATION
DONORS = 1e18                                      # cm^-3
band_density = 2 / wavelength(sc.m_e)**3 * 1e-6      # cm^-3
fermi_gap = KT * np.log(band_density / DONORS)
fd_integral = quad(lambda x: np.sqrt(x) / (np.exp(x + fermi_gap/KT) + 1),
                   0, 60)[0]
fd_density = band_density * 2 / np.sqrt(np.pi) * fd_integral
assert abs(fd_density / DONORS - 1) < 0.03           # weak degeneracy

# ---------- Results ----------
print(f"Model periods solid, water: {A:.2f}, {B:.2f} nm; counts {NS}, {NW}")
print(f"Model core charges solid, water: {QS:.1f}, {QW:.1f} e/nm2")
print(f"Model core, cloud widths: {CORE:.2f}, {CLOUD:.2f} nm")
print(f"Model double layer: {DIP_Q:.2f} e/nm2, spacing {DIP_D:.2f} nm")
print(f"Model solid-minus-water mean energy: {step_model:.4f} eV")
print(f"Same step from charge moments: {step_formula:.4f} eV")
print(f"Model edge minus hydrogen level, direct: {direct:.5f} eV")
print(f"Model, three cells: {model:.5f} eV")
print(f"Three-cell minus direct: {1000*(model-direct):.3f} meV")
print(f"Added zeros solid, interface, water: {ZEROS} V")
print(f"Model after adding zeros: {model_shifted:.5f} eV")
print(f"Model, interface weight 0: {model_none:.5f} eV")
print(f"Model, interface weight -1: {model_wrong:.5f} eV")
print(f"Mean of attached short-range term: {attached_mean:.4f} eV")
print(f"Weight +1 with attached term: {model_attached:.5f} eV")
print(f"Weight -1 with attached term: {wrong_attached:.5f} eV")
print(f"Temperature: {TEMP:.2f} K; kT: {KT:.5f} eV")
print(f"H ionization energy: {ionization:.4f} eV")
print(f"H2 well depth, CCSD/cc-pVQZ: {well:.4f} eV")
print(f"H2 well depth, CCSD/cc-pVTZ: {well_small:.4f} eV")
print(f"H2 bond length: {bond*BOHR_A:.4f} angstrom")
print(f"H2 harmonic zero-point energy: {zero_point:.4f} eV")
print(f"H2 rotational sum, spin factor removed: {q_rot:.4f}")
print(f"Gas H+ chemical potential: {mu_proton:.4f} eV")
print(f"Gas H2 chemical potential: {mu_h2:.4f} eV")
print(f"Gas reference G_g: {gas_reference:.4f} eV")
print(f"Supplied solid VBM, CBM, mean: {vbm:.2f}, {cbm:.2f}, {mean_s:.2f} eV")
print(f"Supplied interface means S, W: {mean_s_int:.2f}, {mean_w_int:.2f} eV")
print(f"Supplied proton removal, water mean: {removal:.2f}, {mean_w:.2f} eV")
print(f"Hydrogen level on water-cell zero: {hydrogen:.3f} eV")
print(f"VBM minus solid mean: {vbm-mean_s:.3f} eV")
print(f"Interface mean difference: {mean_s_int-mean_w_int:.3f} eV")
print(f"Hydrogen level minus water mean: {hydrogen-mean_w:.3f} eV")
print(f"VBM, CBM at zero charge: {u_vbm:.3f}, {u_cbm:.3f} V vs SHE")
print(f"pH of zero charge: {ph_zero_charge:.1f}; slope {1000*nernst:.2f} mV/pH")
print(f"VBM, CBM at zero charge: {rhe_vbm:.3f}, {rhe_cbm:.3f} V vs RHE")
print(f"CBM margin for H2 evolution: {-rhe_cbm:.3f} eV")
print(f"VBM margin for O2 (rough 1.23 V level): {rhe_vbm-1.23:.3f} eV")
print(f"Surface: {SITE_DENSITY:.1f} sites/nm2, {100*CAPACITANCE:.0f} uF/cm2, "
      f"delta pK {DELTA_PK:.1f}")
print(f"Shift to pH 0, Nernst and site model: {ph_shift:.3f}, {site_shift:.3f} V")
print(f"pH 0 VBM, CBM, site model: {u_vbm+site_shift:.3f}, "
      f"{u_cbm+site_shift:.3f} V vs SHE")
print(f"Phonon {PHONON:.2f} eV; permittivities {EPS_FAST:.1f}, {EPS_STATIC:.0f}")
print(f"Electron-phonon edge shift, mass 1 m_e: {polaron:.3f} eV")
print(f"Water cell {WATER_CELL:.2f} nm, permittivity {EPS_WATER:.0f}")
print(f"Periodic proton-image energy: {image_error:.4f} eV")
print(f"Sampling errors interface, H: {SAMPLING_INT:.2f}, {SAMPLING_H:.2f} eV")
print(f"Combined sampling error: {sampling:.3f} eV")
print(f"Strain {100*STRAIN:.1f} %, deformation energy {DEFORMATION:.1f} eV")
print(f"Strain-mismatch error: {strain_error:.3f} eV")
print(f"Donors, band density: {DONORS:.2e}, {band_density:.2e} cm^-3")
print(f"CBM minus Fermi level: {fermi_gap:.3f} eV")
print(f"Fermi-Dirac/Boltzmann density ratio: {fd_density/DONORS:.4f}")
print(f"Flat-band potential at zero charge: {u_cbm+fermi_gap:.3f} V vs SHE")
print("all good")
```

Output:

```
Model periods solid, water: 0.40, 0.30 nm; counts 40, 12
Model core charges solid, water: 40.0, 15.0 e/nm2
Model core, cloud widths: 0.05, 0.09 nm
Model double layer: 0.50 e/nm2, spacing 0.10 nm
Model solid-minus-water mean energy: -3.4381 eV
Same step from charge moments: -3.4381 eV
Model edge minus hydrogen level, direct: -9.74354 eV
Model, three cells: -9.74353 eV
Three-cell minus direct: 0.004 meV
Added zeros solid, interface, water: (3.0, -7.0, 11.0) V
Model after adding zeros: -9.74353 eV
Model, interface weight 0: -6.30546 eV
Model, interface weight -1: -2.86738 eV
Mean of attached short-range term: 0.9400 eV
Weight +1 with attached term: -9.74353 eV
Weight -1 with attached term: -4.74736 eV
Temperature: 298.15 K; kT: 0.02569 eV
H ionization energy: 13.5983 eV
H2 well depth, CCSD/cc-pVQZ: 4.7322 eV
H2 well depth, CCSD/cc-pVTZ: 4.6999 eV
H2 bond length: 0.7419 angstrom
H2 harmonic zero-point energy: 0.2730 eV
H2 rotational sum, spin factor removed: 1.8795
Gas H+ chemical potential: 13.4083 eV
Gas H2 chemical potential: -4.7746 eV
Gas reference G_g: 15.7956 eV
Supplied solid VBM, CBM, mean: 5.30, 8.40, 1.20 eV
Supplied interface means S, W: -5.30, 2.10 eV
Supplied proton removal, water mean: 14.80, -0.40 eV
Hydrogen level on water-cell zero: -0.996 eV
VBM minus solid mean: 4.100 eV
Interface mean difference: -7.400 eV
Hydrogen level minus water mean: -0.596 eV
VBM, CBM at zero charge: 2.704, -0.396 V vs SHE
pH of zero charge: 5.5; slope 59.16 mV/pH
VBM, CBM at zero charge: 3.030, -0.070 V vs RHE
CBM margin for H2 evolution: 0.070 eV
VBM margin for O2 (rough 1.23 V level): 1.800 eV
Surface: 5.0 sites/nm2, 100 uF/cm2, delta pK 4.0
Shift to pH 0, Nernst and site model: 0.325, 0.230 V
pH 0 VBM, CBM, site model: 2.935, -0.165 V vs SHE
Phonon 0.10 eV; permittivities 6.5, 100
Electron-phonon edge shift, mass 1 m_e: 0.168 eV
Water cell 1.25 nm, permittivity 78
Periodic proton-image energy: 0.0210 eV
Sampling errors interface, H: 0.05, 0.05 eV
Combined sampling error: 0.071 eV
Strain 0.5 %, deformation energy 10.0 eV
Strain-mismatch error: 0.050 eV
Donors, band density: 1.00e+18, 2.49e+19 cm^-3
CBM minus Fermi level: 0.083 eV
Fermi-Dirac/Boltzmann density ratio: 0.9861
Flat-band potential at zero charge: -0.313 V vs SHE
all good
```
